# Coplanar charges at a dielectric interface and the arithmetic mean permittivity: verification in Python

```python
"""Result under test: charges q1, q2 in the plane between two dielectric
half-spaces interact with energy q1*q2/(eps_bar*r), eps_bar=(eps1+eps2)/2.
Gaussian units; lengths in nm, energies in eV, and potentials for unit charge.
eps1: medium above (z>0); eps2: medium below (z<0); r: in-plane distance;
d: height of a charge above the plane. The Poisson solver uses no images.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, struve, y0

BOX = 4000.0        # radius and upper height of the grounded box, nm


def poisson(eps1, eps2, n=110, depth=0.75 * BOX, sheet=0.0, response=0.0):
    """Finite-volume potential of a unit charge exactly on the plane z=0.

    A row of zero thickness at z=0 holds the charge, sheet and carriers.
    The meshes above and below differ, so no mirror symmetry is built in.
    sheet: 2*pi*(sheet polarizability), nm
    response: 4*pi*(screening charge per area and per unit potential), 1/nm
    Returns a function phi(r) and the flux fraction entering the lower medium
    within 40 nm of the axis.
    """
    def faces(length, scale):
        top = np.arcsinh(length / scale)
        return scale * np.sinh(np.linspace(0.0, top, n + 1))

    rows = 2 * n + 1
    rho_face = faces(BOX, 3.0)
    z_face = np.concatenate((-faces(depth, 2.0)[::-1], faces(BOX, 3.0)))
    rho = 0.5 * (rho_face[1:] + rho_face[:-1])
    z = 0.5 * (z_face[1:] + z_face[:-1])
    dz = np.diff(z_face)
    eps = np.where(z > 0, eps1, eps2)
    area = np.pi * np.diff(rho_face**2)
    gap = np.append(np.diff(rho), rho_face[-1] - rho[-1])
    lateral_weight = dz * eps
    lateral_weight[n] += 2.0 * sheet
    lateral = (2 * np.pi * rho_face[1:] / gap)[:, None] * lateral_weight
    half = dz / (2 * eps)
    resistance = np.concatenate(([half[0]], half[:-1] + half[1:], [half[-1]]))
    vertical = area[:, None] / resistance
    diagonal = lateral + vertical[:, :-1] + vertical[:, 1:]
    diagonal[1:] += lateral[:-1]
    diagonal[:, n] += response * area
    up = vertical[:, 1:].copy()
    up[:, -1] = 0.0
    up = up.ravel()[:-1]
    out = lateral[:-1].ravel()
    matrix = diags([diagonal.ravel(), -up, -up, -out, -out],
                   [0, 1, -1, rows, -rows]).tocsc()
    source = np.zeros(rows * n)
    source[n] = 4 * np.pi
    phi = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    phi = phi.reshape(n, rows)
    spline = CubicSpline(np.log(rho), rho * phi[:, n])
    flux = vertical[:, n] * (phi[:, n] - phi[:, n - 1])
    fraction = flux[rho < 40.0].sum() / (4 * np.pi)
    return (lambda r: float(spline(np.log(r))) / r), fraction


def drop(phi):
    """Potential difference between 10 and 40 nm; removes the box offset."""
    return phi(10.0) - phi(40.0)


def image_potential(d, r, z, eps1, eps2):
    """Image formula for a unit charge at height d in medium 1."""
    direct = 1 / np.hypot(r, z - d)
    if z < 0:
        return 2 * direct / (eps1 + eps2)
    beta = (eps1 - eps2) / (eps1 + eps2)
    return (direct + beta / np.hypot(r, z + d)) / eps1


def surface_potential(density, r, z, d):
    """Coulomb potential of an axially symmetric surface charge, by rings."""
    def ring(s):
        span = (r + s)**2 + z**2
        return density(s) * s * 4 * ellipk(4 * r * s / span) / np.sqrt(span)
    cuts = [0.0, r + d, 10 * (r + d), np.inf]
    return sum(quad(ring, a, b, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def bound_density(d, eps1, eps2):
    """Bound charge from continuity of the normal displacement."""
    def density(s):
        normal_field = -d / (eps1 * (s * s + d * d)**1.5)
        return (eps2 - eps1) * normal_field / (2 * np.pi * (eps1 + eps2))
    return density


def struve_factor(x):
    return 0.5 * np.pi * x * (struve(0, x) - y0(x))


def gate_factor(r, thickness, eps1, eps2):
    """Pair-energy factor with a grounded plane under medium 2."""
    beta = (eps1 - eps2) / (eps1 + eps2)
    n = np.arange(1, 400)
    terms = (beta**n - beta**(n - 1)) * r / np.hypot(r, 2 * n * thickness)
    return 1 + terms.sum()


# Example inputs: rough values for monolayer MoS2 on SiO2 with air above
eps_air, eps_oxide = 1.0, 3.9
r, height, oxide, contact = 10.0, 0.3, 300.0, 100.0
sheet_length, temperature = 4.0, 300.0
mass_ratio, degeneracy, fermi_depth = 0.5, 4, 0.40
breakdown = 10.0
eps_bar = 0.5 * (eps_air + eps_oxide)
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * temperature / const.e

# Effective permittivity and flux division from the Poisson equation
found = {}
for n_cells in (60, 110):
    phi, fraction = poisson(eps_air, eps_oxide, n_cells)
    found[n_cells] = (1 / 10 - 1 / 40) / drop(phi)
flux_formula = eps_oxide / (eps_air + eps_oxide)
assert abs(found[110] / eps_bar - 1) < 0.01      # mesh error
assert abs(fraction - flux_formula) < 0.01       # mesh and finite radius
phi_si, _ = poisson(11.7, 3.9)
eps_si = (1 / 10 - 1 / 40) / drop(phi_si)
assert abs(eps_si / 7.8 - 1) < 0.01

# Image potentials and self-energy against Coulomb sums over bound charge
worst = 0.0
for a, b in ((eps_air, eps_oxide), (11.7, 3.9)):
    density = bound_density(1.5, a, b)
    for z in (2.0, -2.0):
        total = 1 / (a * np.hypot(3.0, z - 1.5))
        total += surface_potential(density, 3.0, z, 1.5)
        worst = max(worst, abs(total / image_potential(1.5, 3.0, z, a, b) - 1))
assert worst < 1e-6
self_energy = e2 * (eps_air - eps_oxide) / (
    4 * eps_air * (eps_air + eps_oxide) * height)
self_sum = 0.5 * e2 * surface_potential(
    bound_density(height, eps_air, eps_oxide), 0.0, height, height)
assert abs(self_sum / self_energy - 1) < 1e-6

# Corrections, tested where each is large
phi_sheet, _ = poisson(eps_air, eps_oxide, sheet=20.0)
sheet_formula = drop(lambda x: struve_factor(x * eps_bar / 20.0)
                     / (eps_bar * x))
sheet_error = drop(phi_sheet) / sheet_formula - 1
assert abs(sheet_error) < 0.01
qs_test = 0.05
phi_carrier, _ = poisson(eps_air, eps_oxide, response=2 * eps_bar * qs_test)
carrier_formula = drop(lambda x: (1 - struve_factor(qs_test * x))
                       / (eps_bar * x))
carrier_error = drop(phi_carrier) / carrier_formula - 1
assert abs(carrier_error) < 0.015
phi_gate, _ = poisson(eps_air, eps_oxide, depth=20.0)
gate_formula = drop(lambda x: gate_factor(x, 20.0, eps_air, eps_oxide)
                    / (eps_bar * x))
gate_error = drop(phi_gate) / gate_formula - 1
assert abs(gate_error) < 0.015
# Charge induced on a metal wall that cuts through both media acts as one
# opposite coplanar image; a contact lying on the oxide screens less
wall_sum = surface_potential(
    lambda s: -contact / (2 * np.pi * (s * s + contact**2)**1.5),
    r, contact, contact)
wall_image = -1 / np.hypot(r, 2 * contact)
assert abs(wall_sum / wall_image - 1) < 1e-6

# Residual carriers: Boltzmann formula against the Fermi-Dirac integral
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18
band_density = degeneracy * kT / (2 * np.pi * hbar2_over_m)
carriers = band_density * np.exp(-fermi_depth / kT)


def occupied(k):
    energy = fermi_depth + 0.5 * hbar2_over_m * k * k
    return degeneracy * k / (2 * np.pi) / (np.exp(energy / kT) + 1)


fermi_sum = quad(occupied, 0, 5, epsabs=0, epsrel=1e-9)[0]
assert abs(fermi_sum / carriers - 1) < 1e-5
qs = 2 * np.pi * e2 * carriers / (eps_bar * kT)

# Worked example
pair = e2 / (eps_bar * r)
shifts = {
    "sheet polarizability": struve_factor(r * eps_bar / sheet_length) - 1,
    "gate under oxide": gate_factor(r, oxide, eps_air, eps_oxide) - 1,
    "metal contact wall": r * wall_image,
    "residual carriers": -struve_factor(qs * r),
    "height above oxide": eps_bar * r * image_potential(
        height, r, height, eps_air, eps_oxide) - 1,
}
field = 10 * pair / r
geometric = np.sqrt(eps_air * eps_oxide)
harmonic = 2 * eps_air * eps_oxide / (eps_air + eps_oxide)

print(f"permittivity of air, oxide: {eps_air:.1f}, {eps_oxide:.1f}")
print(f"distance r: {r:.1f} nm; temperature: {temperature:.0f} K")
print(f"e^2: {e2:.5f} eV nm; kT: {1e3*kT:.2f} meV")
print(f"arithmetic mean eps_bar: {eps_bar:.3f}")
print(f"image charge q'/q, source in air: "
      f"{(eps_air-eps_oxide)/(eps_air+eps_oxide):.4f}")
print(f"image charge q''/q, source in air: "
      f"{2*eps_oxide/(eps_air+eps_oxide):.4f}")
print(f"pair energy: {1e3*pair:.2f} meV = {pair*const.e:.3e} J")
print(f"pair energy / kT: {pair/kT:.2f}")
print(f"distance where pair energy = kT: {e2/(eps_bar*kT):.1f} nm")
print(f"geometric mean {geometric:.3f} would give "
      f"{1e3*e2/(geometric*r):.2f} meV")
print(f"harmonic mean {harmonic:.3f} would give "
      f"{1e3*e2/(harmonic*r):.2f} meV")
print("pair energy in meV: both in air, both in oxide, one in each")
for d in (3.0, 1.0, 0.3, 0.1):
    both_air = image_potential(d, r, d, eps_air, eps_oxide)
    both_oxide = image_potential(d, r, d, eps_oxide, eps_air)
    opposite = image_potential(d, r, -d, eps_air, eps_oxide)
    print(f"  d = {d:.1f} nm: {1e3*e2*both_air:.2f}, "
          f"{1e3*e2*both_oxide:.2f}, {1e3*e2*opposite:.2f}")
print(f"self-image energy in air at {height:.1f} nm: {self_energy:.3f} eV")
print(f"Poisson eps_bar, 60 cells: {found[60]:.4f}")
print(f"Poisson eps_bar, 110 cells: {found[110]:.4f}")
print(f"mesh shift of eps_bar: {found[110]-found[60]:+.4f}")
print(f"Poisson eps_bar for 11.7 and 3.9: {eps_si:.4f}")
print(f"flux fraction into oxide, Poisson: {fraction:.4f}")
print(f"flux fraction into oxide, formula: {flux_formula:.4f}")
print(f"largest image/bound-charge mismatch: {worst:.1e}")
print(f"Poisson minus sheet formula: {100*sheet_error:+.2f} %")
print(f"Poisson minus carrier formula: {100*carrier_error:+.2f} %")
print(f"Poisson minus gate formula: {100*gate_error:+.2f} %")
print(f"sheet length: {sheet_length:.1f} nm; "
      f"divided by eps_bar: {sheet_length/eps_bar:.2f} nm")
print(f"oxide thickness: {oxide:.0f} nm; contact distance: {contact:.0f} nm")
print(f"mass ratio: {mass_ratio:.1f}; spin-valley factor: {degeneracy}")
print(f"Fermi level below band edge: {fermi_depth:.2f} eV")
print(f"band density: {band_density*1e14:.2e} cm^-2")
print(f"residual carriers: {carriers*1e14:.2e} cm^-2")
print(f"carrier screening length 1/qs: {1/qs:.2e} nm")
print("shift of pair energy from each neglected effect alone:")
for name, shift in shifts.items():
    print(f"  {name}: {100*shift:+.3f} %")
print(f"  simple sum (not the joint shift): {100*sum(shifts.values()):+.2f} %")
print(f"field of one charge at the other: {field:.4f} MV/cm")
print(f"rough oxide breakdown field: {breakdown:.0f} MV/cm")
print(f"field / breakdown field: {field/breakdown:.4f}")
print("tests ok")
```

Running it gives:

```
permittivity of air, oxide: 1.0, 3.9
distance r: 10.0 nm; temperature: 300 K
e^2: 1.43996 eV nm; kT: 25.85 meV
arithmetic mean eps_bar: 2.450
image charge q'/q, source in air: -0.5918
image charge q''/q, source in air: 1.5918
pair energy: 58.77 meV = 9.417e-21 J
pair energy / kT: 2.27
distance where pair energy = kT: 22.7 nm
geometric mean 1.975 would give 72.92 meV
harmonic mean 1.592 would give 90.46 meV
pair energy in meV: both in air, both in oxide, one in each
  d = 3.0 nm: 70.92, 55.66, 50.40
  d = 1.0 nm: 60.43, 58.35, 57.63
  d = 0.3 nm: 58.93, 58.73, 58.67
  d = 0.1 nm: 58.79, 58.77, 58.76
self-image energy in air at 0.3 nm: -0.710 eV
Poisson eps_bar, 60 cells: 2.4424
Poisson eps_bar, 110 cells: 2.4477
mesh shift of eps_bar: +0.0054
Poisson eps_bar for 11.7 and 3.9: 7.7930
flux fraction into oxide, Poisson: 0.7959
flux fraction into oxide, formula: 0.7959
largest image/bound-charge mismatch: 1.1e-16
Poisson minus sheet formula: +0.09 %
Poisson minus carrier formula: +0.06 %
Poisson minus gate formula: +0.06 %
sheet length: 4.0 nm; divided by eps_bar: 1.63 nm
oxide thickness: 300 nm; contact distance: 100 nm
mass ratio: 0.5; spin-valley factor: 4
Fermi level below band edge: 0.40 eV
band density: 1.08e+13 cm^-2
residual carriers: 2.06e+06 cm^-2
carrier screening length 1/qs: 3.40e+05 nm
shift of pair energy from each neglected effect alone:
  sheet polarizability: -2.241 %
  gate under oxide: -2.084 %
  metal contact wall: -4.994 %
  residual carriers: -0.031 %
  height above oxide: +0.260 %
  simple sum (not the joint shift): -9.09 %
field of one charge at the other: 0.0588 MV/cm
rough oxide breakdown field: 10 MV/cm
field / breakdown field: 0.0059
tests ok
```
